# Piezoelectric Response of a Charged Void and Solid-Layer Stack: a numerical check

```python
"""Piezoelectric response of a charged void/solid stack (ferroelectret).

Result under test, at zero bias with fixed charges and permittivity:
    dq = P (dg/g - ds/s),   P = eps sigma s g / (s + eps g)^2
    d33 = P (1/c_g - 1/c_s) / (1 - kappa)
    kappa = K (1/(c_g g) + 1/(c_s s))
    K = eps sigma^2 s^2 g^2 / (eps0 (s + eps g)^3)
q: charge per area on the measuring electrode; s, g: total solid and void
thickness; eps: relative permittivity of the solid; -sigma and +sigma:
charge on the near and far face of each void; c_s, c_g: tangent moduli.
Tension is positive. Equal fractional thickness changes must give dq = 0.
The reference side solves Gauss's law and force balance layer by layer.
"""
import numpy as np
from scipy.constants import epsilon_0, k, e, atm
from scipy.optimize import minimize_scalar


def solve_stack(thickness, permittivity, interface_charge, voltage=0.0):
    """Electrode charge and all layer fields from Gauss's law."""
    n = len(thickness)
    matrix = np.zeros((n, n))
    rhs = np.zeros(n)
    for j in range(n - 1):
        matrix[j, j] = -permittivity[j]
        matrix[j, j + 1] = permittivity[j + 1]
        rhs[j] = interface_charge[j] / epsilon_0
    total = np.sum(thickness)
    matrix[-1] = thickness / total
    rhs[-1] = voltage / total
    field = np.linalg.solve(matrix, rhs)
    return epsilon_0 * permittivity[0] * field[0], field


def equilibrium(stress, voltage, thickness, permittivity, charge, modulus):
    """Self-consistent elastic and Maxwell stress balance in every layer."""
    start_field = solve_stack(thickness, permittivity, charge)[1]
    strain = np.zeros(len(thickness))
    for _ in range(100):
        field = solve_stack(thickness * (1 + strain), permittivity,
                            charge, voltage)[1]
        maxwell_change = 0.5 * epsilon_0 * permittivity * (
            field**2 - start_field**2)
        updated = (stress - maxwell_change) / modulus
        change = np.max(np.abs(updated - strain))
        strain = updated
        if change < 1e-16:
            break
    assert change < 1e-13
    q = solve_stack(thickness * (1 + strain), permittivity,
                    charge, voltage)[0]
    return q, np.sum(thickness * strain)


def prefactor(s, g, eps, sigma):
    return eps * sigma * s * g / (s + eps * g)**2


def softening(s, g, eps, sigma, c_s, c_g):
    stiffness = eps * sigma**2 * s**2 * g**2 / (
        epsilon_0 * (s + eps * g)**3)
    return stiffness * (1 / (c_g * g) + 1 / (c_s * s))


def d33_formula(s, g, eps, sigma, c_s, c_g):
    return prefactor(s, g, eps, sigma) * (1 / c_g - 1 / c_s) / (
        1 - softening(s, g, eps, sigma, c_s, c_g))


# Rough model parameters in the regime of cellular polypropylene film
n_void = 6
s, g = 40e-6, 30e-6
eps, sigma = 2.35, 5e-4
c_s, c_g = 2.0e9, 0.5e6
load = 1.0e4
bias = 100.0

is_void = np.arange(2 * n_void + 1) % 2 == 1
layers = np.full(2 * n_void + 1, g / n_void)
weights = np.linspace(1, 2, n_void + 1)
layers[~is_void] = s * weights / weights.sum()
perm = np.where(is_void, 1.0, eps)
modulus = np.where(is_void, c_g, c_s)
face_charge = sigma * np.tile([-1.0, 1.0], n_void)

# Charge and fields
q0, fields = solve_stack(layers, perm, face_charge)
assert np.isclose(q0, eps * sigma * g / (s + eps * g), rtol=1e-10)
assert np.allclose(fields[is_void],
                   -sigma * s / (epsilon_0 * (s + eps * g)), rtol=1e-9)
assert np.allclose(fields[~is_void],
                   sigma * g / (epsilon_0 * (s + eps * g)), rtol=1e-9)
q_bias = solve_stack(layers, perm, face_charge, bias)[0]
assert np.isclose(q_bias, eps * (epsilon_0 * bias + sigma * g)
                  / (s + eps * g), rtol=1e-10)
energy = 0.5 * epsilon_0 * np.sum(perm * fields**2 * layers)
assert np.isclose(energy, sigma**2 * s * g
                  / (2 * epsilon_0 * (s + eps * g)), rtol=1e-9)


def charge_after(void_strain, solid_strain, voltage=0.0, perm_change=0.0):
    t = layers * (1 + np.where(is_void, void_strain, solid_strain))
    p = np.where(is_void, 1.0, eps * (1 + perm_change))
    return solve_stack(t, p, face_charge, voltage)[0]


# Linear response to each strain and to permittivity
P = prefactor(s, g, eps, sigma)
h = 1e-4
slope_void = (charge_after(h, 0) - charge_after(-h, 0)) / (2 * h)
slope_solid = (charge_after(0, h) - charge_after(0, -h)) / (2 * h)
slope_perm = (charge_after(0, 0, 0, h)
              - charge_after(0, 0, 0, -h)) / (2 * h)
assert np.isclose(slope_void, P, rtol=1e-6)
assert np.isclose(slope_solid, -P, rtol=1e-6)
assert np.isclose(slope_perm, P, rtol=1e-6)

# Bias destroys the null by the change of capacitance
capacitance = epsilon_0 * eps / (s + eps * g)
slope_bias = (charge_after(h, h, bias) - charge_after(-h, -h, bias)) / (2*h)
assert np.isclose(slope_bias, -capacitance * bias, rtol=1e-5)

# General null for finite scaling of arbitrary charged stacks
rng = np.random.default_rng(4)
for _ in range(20):
    t = rng.uniform(1e-6, 2e-5, 9)
    p = rng.uniform(1, 10, 9)
    charges = rng.normal(0, 5e-4, 8)
    q_before, f_before = solve_stack(t, p, charges)
    q_after, f_after = solve_stack(0.7 * t, p, charges)
    assert abs(q_after - q_before) < 1e-10 * np.max(np.abs(charges))
    assert np.allclose(f_after, f_before, rtol=1e-9, atol=1e-2)
    uneven = t.copy()
    uneven[4] *= 0.7
    q_uneven = solve_stack(uneven, p, charges)[0]
    assert abs(q_uneven - q_before) > 1e-7 * np.max(np.abs(charges))

# Direct and converse response, at ordinary and at strong charge
for factor in (1.0, 7.0):
    fc = factor * face_charge
    predicted = d33_formula(s, g, eps, factor * sigma, c_s, c_g)
    plus = equilibrium(10.0, 0, layers, perm, fc, modulus)
    minus = equilibrium(-10.0, 0, layers, perm, fc, modulus)
    direct = (plus[0] - minus[0]) / 20.0
    plus = equilibrium(0, 0.5, layers, perm, fc, modulus)
    minus = equilibrium(0, -0.5, layers, perm, fc, modulus)
    converse = plus[1] - minus[1]
    assert np.isclose(direct, predicted, rtol=1e-5)
    assert np.isclose(converse, predicted, rtol=1e-5)
    if factor == 1.0:
        d_direct, d_converse = direct, converse
kappa_strong = softening(s, g, eps, 7 * sigma, c_s, c_g)
assert kappa_strong > 0.1

# Equal moduli give equal strains and no response
equal = np.full(len(layers), c_g)
q_equal = equilibrium(-load, 0, layers, perm, face_charge, equal)[0]
assert abs(q_equal - q0) < 1e-10 * q0


# Best void-to-solid ratio at fixed face charge
def negative_response(ratio):
    p = np.array([eps, 1.0, eps])
    c = np.array([-sigma, sigma])
    q_up = solve_stack(np.array([.5, ratio * (1 + h), .5]), p, c)[0]
    q_down = solve_stack(np.array([.5, ratio * (1 - h), .5]), p, c)[0]
    return -(q_up - q_down) / (2 * h * sigma)


best = minimize_scalar(negative_response, bounds=(0.05, 3),
                       method="bounded", options={"xatol": 1e-7})
assert np.isclose(best.x, 1 / eps, rtol=1e-3)
assert np.isclose(-best.fun, 0.25, rtol=1e-6)

# Density dependence of permittivity from the Clausius-Mossotti relation
log_slope = -(eps - 1) * (eps + 2) / (3 * eps)


def permittivity_at(stretch):
    y = (eps - 1) / (eps + 2) / stretch
    return (1 + 2 * y) / (1 - y)


numeric_slope = np.log(permittivity_at(1 + h)
                       / permittivity_at(1 - h)) / (2 * h)
assert np.isclose(numeric_slope, log_slope, rtol=1e-6)
null_residue = P * log_slope / c_s

# Neglected effects for this example
kappa = softening(s, g, eps, sigma, c_s, c_g)
d33 = d33_formula(s, g, eps, sigma, c_s, c_g)
q_load = equilibrium(-load, 0, layers, perm, face_charge, modulus)[0]
secant = (q_load - q0) / (-load)
gamma_gas = 1.4
gas_extra = atm * (gamma_gas - 1)
gas_numeric = -atm * ((1 + h)**-gamma_gas - (1 - h)**-gamma_gas
                      - (1 + h)**-1 + (1 - h)**-1) / (2 * h)
assert np.isclose(gas_numeric, gas_extra, rtol=1e-5)
d_fast = d33_formula(s, g, eps, sigma, c_s, c_g + gas_extra)

A_air, B_air, gamma_wall = 15.0, 365.0, 0.01
wall_term = np.log(1 + 1 / gamma_wall)
paschen_min = np.e * B_air / A_air * wall_term
search = minimize_scalar(
    lambda pd: B_air * pd / np.log(A_air * pd / wall_term),
    bounds=(0.4, 5), method="bounded")
assert np.isclose(search.fun, paschen_min, rtol=1e-6)
void_voltage = abs(fields[1]) * g / n_void
assert void_voltage < paschen_min

trap_depth, attempt_rate = 1.2, 1e12
trap_days = [np.exp(trap_depth * e / (k * temp)) / attempt_rate / 86400
             for temp in (298.15, 343.15)]


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("number of voids", n_void, "", "d")
show("total solid thickness s", s * 1e6, "um")
show("total void thickness g", g * 1e6, "um")
show("solid relative permittivity", eps, "")
show("void face charge sigma", sigma * 100, "uC/cm2")
show("solid modulus c_s", c_s / 1e6, "MPa")
show("void modulus c_g", c_g / 1e6, "MPa")
show("film modulus without softening",
     (s + g) / (s / c_s + g / c_g) / 1e6, "MPa")
show("void field magnitude", abs(fields[1]) / 1e8, "MV/cm")
show("solid field", fields[0] / 1e8, "MV/cm")
show("electrode charge q", q0 * 100, "uC/cm2")
show("strain prefactor P", P * 100, "uC/cm2")
show("P divided by its maximum sigma/4", 4 * P / sigma, "")
show("best g/s, numerical", best.x, "")
show("softening kappa", kappa, "")
show("d33, formula", d33 * 1e12, "pC/N", ".3f")
show("d33, direct force balance", d_direct * 1e12, "pC/N", ".3f")
show("d33, converse force balance", d_converse * 1e12, "pm/V", ".3f")
show("kappa at seven times the charge", kappa_strong, "")
print("Charge change for 1 percent shrinkage:")
show("  voids only", (charge_after(-.01, 0) - q0) * 1e5, "nC/cm2")
show("  solid only", (charge_after(0, -.01) - q0) * 1e5, "nC/cm2")
show("  both, magnitude", abs(charge_after(-.01, -.01) - q0) * 1e5,
     "nC/cm2", ".6f")
show("  both, under bias",
     (charge_after(-.01, -.01, bias) - q_bias) * 1e5, "nC/cm2")
show("bias used", bias, "V")
show("compressive load", load / 1e3, "kPa")
show("charge change under load", (q_load - q0) * 1e5, "nC/cm2")
show("secant d33 under load", secant * 1e12, "pC/N")
show("secant deviation from d33", 100 * (secant / d33 - 1), "%", ".2f")
show("extra modulus of adiabatic sealed gas", gas_extra / 1e6, "MPa")
show("d33 with adiabatic sealed gas", d_fast * 1e12, "pC/N")
show("change of d33 from adiabatic gas", 100 * (d_fast / d33 - 1), "%", ".2f")
show("dln(eps)/dln(s), density estimate", log_slope, "")
show("null residue if both moduli equal c_s", null_residue * 1e12, "pC/N")
show("voltage across one void", void_voltage, "V")
show("Paschen minimum, rough air coefficients", paschen_min, "V")
show("assumed effective trap depth", trap_depth, "eV")
show("assumed attempt rate", attempt_rate, "1/s", ".1e")
show("trap emission time at 25 C", trap_days[0], "days", ".2g")
show("trap emission time at 70 C", trap_days[1], "days", ".2g")
print("every check passed")
```

It prints:

```
number of voids: 6
total solid thickness s: 40 um
total void thickness g: 30 um
solid relative permittivity: 2.35
void face charge sigma: 0.05 uC/cm2
solid modulus c_s: 2000 MPa
void modulus c_g: 0.5 MPa
film modulus without softening: 1.166 MPa
void field magnitude: 0.2044 MV/cm
solid field: 0.1533 MV/cm
electrode charge q: 0.0319 uC/cm2
strain prefactor P: 0.01155 uC/cm2
P divided by its maximum sigma/4: 0.9238
best g/s, numerical: 0.4255
softening kappa: 0.004722
d33, formula: 231.991 pC/N
d33, direct force balance: 231.991 pC/N
d33, converse force balance: 231.991 pm/V
kappa at seven times the charge: 0.2314
Charge change for 1 percent shrinkage:
  voids only: -0.1162 nC/cm2
  solid only: 0.1159 nC/cm2
  both, magnitude: 0.000000 nC/cm2
  both, under bias: 0.01902 nC/cm2
bias used: 100 V
compressive load: 10 kPa
charge change under load: -0.235 nC/cm2
secant d33 under load: 235 pC/N
secant deviation from d33: 1.31 %
extra modulus of adiabatic sealed gas: 0.04053 MPa
d33 with adiabatic sealed gas: 214.5 pC/N
change of d33 from adiabatic gas: -7.53 %
dln(eps)/dln(s), density estimate: -0.833
null residue if both moduli equal c_s: -0.04809 pC/N
voltage across one void: 102.2 V
Paschen minimum, rough air coefficients: 305.3 V
assumed effective trap depth: 1.2 eV
assumed attempt rate: 1.0e+12 1/s
trap emission time at 25 C: 2.2e+03 days
trap emission time at 70 C: 4.9 days
every check passed
```
